\section*{Mean Snapshot Valence Maximum Versus the Maximum of the Averaged Hamiltonian, part 1}

(Sections cited here and not found follow in the second part.)

\section{The inequality and where it applies}

A hole in the silicon channel of a high-$k$ gate stack meets a barrier set by the distance from the silicon valence maximum down to the oxide valence maximum. At the temperature of use the oxide ions move, and each arrangement of the ions has its own electronic levels. One way to find a thermal band edge is to take many snapshots of the moving lattice, read the valence maximum in each, and average. Another is to average the Hamiltonian matrix first and read one valence maximum from the result. The second way needs only one diagonalization, but it loses the fluctuations before the eigenvalue is taken. For matrices that describe the valence manifold alone, the two edges stand in a definite order.

\subsection*{Setting and statement}

Let $s$ label the snapshots, with weights $p_s\ge 0$ and $\sum_s p_s=1$. Each snapshot has a Hermitian $n\times n$ matrix $H_s$, written in $n$ orthonormal orbitals with the same labels in every snapshot. All $n$ eigenvalues are valence levels. With electron energies counted upward, the valence maximum is therefore the largest eigenvalue, denoted $\lambda(H_s)$. Define
\begin{equation}
\bar H=\sum_s p_sH_s,\qquad
\Delta=\sum_s p_s\lambda(H_s)-\lambda(\bar H).
\label{eq:def}
\end{equation}
The claim is
\begin{equation}
\Delta\ge 0 .
\label{eq:claim}
\end{equation}
For a continuous thermal distribution the sums become integrals. It is then enough that the mean of the norm $\|H_s\|$ is finite: since $|\lambda(H_s)|\le\|H_s\|$, both averages exist.

\subsection*{Convexity and proof}

Let $H$ have orthonormal eigenvectors $v_j$ with eigenvalues $E_j$. A unit vector $c=\sum_j a_jv_j$ has $\sum_j|a_j|^2=1$, and
\begin{equation}
c^\dagger Hc=\sum_j|a_j|^2E_j\le\lambda(H)\sum_j|a_j|^2=\lambda(H).
\end{equation}
The bound is reached when $c$ is a top eigenvector. Hence
\begin{equation}
\lambda(H)=\max_{c^\dagger c=1}c^\dagger Hc .
\label{eq:var}
\end{equation}
For a fixed $c$, the expression $c^\dagger Hc$ is linear in $H$. Take two Hermitian matrices $A,B$, a number $0\le t\le1$, and a top unit eigenvector $c$ of $tA+(1-t)B$. Then
\begin{align}
\lambda\bigl(tA+(1-t)B\bigr)
&=t\,c^\dagger Ac+(1-t)\,c^\dagger Bc\nonumber\\
&\le t\lambda(A)+(1-t)\lambda(B),
\label{eq:convex}
\end{align}
because neither term can exceed the maximum in \eqref{eq:var}. This is convexity of the largest eigenvalue.

The same argument works for any number of snapshots. Let $c_0$ be a top unit eigenvector of $\bar H$. Then
\begin{align}
\lambda(\bar H)
&=c_0^\dagger\bar Hc_0
=\sum_sp_s\,c_0^\dagger H_sc_0\nonumber\\
&\le\sum_sp_s\lambda(H_s),
\label{eq:proof}
\end{align}
which proves \eqref{eq:claim}. Physically, averaging first makes one hole state serve all snapshots. Averaging the edges lets the top state adapt to each snapshot, and this can only raise the energy $c^\dagger H_sc$ above its value for the common state, or leave it unchanged.

Subtracting the two ends of \eqref{eq:proof} gives an identity that is useful in computation:
\begin{equation}
\Delta=\sum_sp_s\left[\lambda(H_s)-c_0^\dagger H_sc_0\right].
\label{eq:identity}
\end{equation}
Each bracket is nonnegative by \eqref{eq:var}. A negative bracket beyond rounding error means that $c_0$ is not normalized, that the eigenvalue is not the largest, or that different matrices were used in the two terms.

The inequality was tested on 100 sets of six random complex $5\times5$ Hermitian matrices with random weights. It held in each set, and the smallest excess was $0.70$ in the units of the matrix elements.

\subsection*{Equality and an upper bound}

If $\Delta=0$, each bracket in \eqref{eq:identity} with $p_s>0$ must vanish. Expand $c_0$ in the eigenvectors $v_{sj}$ of $H_s$, with coefficients $a_{sj}$ and eigenvalues $E_{sj}$:
\begin{equation}
0=\lambda(H_s)-c_0^\dagger H_sc_0
=\sum_j|a_{sj}|^2\left[\lambda(H_s)-E_{sj}\right].
\end{equation}
No term is negative, so $a_{sj}=0$ wherever $E_{sj}<\lambda(H_s)$. Thus $c_0$ is a top eigenvector of $H_s$. Conversely, if some top eigenvector of $\bar H$ is also a top eigenvector of every snapshot of nonzero weight, using it as $c_0$ makes every bracket vanish. Equality therefore means that the top state can be chosen the same throughout. The levels themselves may still move.

A pair of equally weighted matrices shows the cost of a rotating top state:
\begin{equation}
H_\pm=\begin{pmatrix}\cos\theta&\pm\sin\theta\\ \pm\sin\theta&-\cos\theta\end{pmatrix}.
\end{equation}
Each has zero trace and determinant $-1$, hence eigenvalues $\pm1$. Their top vectors $(\cos\frac{\theta}{2},\pm\sin\frac{\theta}{2})$ are tilted in opposite senses. For $0\le\theta\le\pi/2$ the mean matrix has largest eigenvalue $\cos\theta$, so $\Delta=1-\cos\theta$. At $\theta=0.40$ rad this is $0.0789$, which direct diagonalization confirms.

An upper bound follows from the fluctuation $\delta H_s=H_s-\bar H$. If $c_s$ is a top unit eigenvector of $H_s$, then
\begin{equation}
\lambda(H_s)=c_s^\dagger\bar Hc_s+c_s^\dagger\delta H_sc_s
\le\lambda(\bar H)+\lambda(\delta H_s).
\end{equation}
Averaging and subtracting $\lambda(\bar H)$ gives
\begin{equation}
0\le\Delta\le\sum_sp_s\lambda(\delta H_s).
\label{eq:upper}
\end{equation}
The upper bound can be loose, since the top vectors of $\bar H$ and $\delta H_s$ need not resemble each other.

\subsection*{Basis, energy zero and wave vector}

Suppose the orbitals of snapshot $s$ are rotated among themselves by a unitary matrix $U_s$. The matrix becomes $U_s^\dagger H_sU_s$, with unchanged eigenvalues. The mean snapshot edge is unchanged, but the averaged matrix becomes $\sum_sp_sU_s^\dagger H_sU_s$, which is in general different. The theorem applies to the new matrices as well. It follows that $\Delta\ge0$ is no evidence that the orbitals were labelled consistently. Consistent labels have to be secured separately if $\bar H$ is to have a physical meaning.

An energy zero that varies between snapshots adds a number $b_s$ times the unit matrix to $H_s$. Both edges then rise by $\sum_sp_sb_s$, and $\Delta$ does not change. The individual edges do change, so band alignment needs a common reference such as a fixed vacuum level or an averaged potential in a fixed region.

If the orbitals overlap, with overlap matrix $S_s$, the levels solve $H_sx=ES_sx$. Orthonormalize first, using $S_s^{-1/2}H_sS_s^{-1/2}$, and average afterwards. Averaging $H_s$ and $S_s$ separately can reverse the inequality. Take one orbital and two equally weighted snapshots with $(H,S)=(2,2)$ and $(0,1)$. The levels are $1$ and $0$, with mean $0.5$, whereas the separate averages give $1/1.5=0.67$.

When several wave vectors $\mathbf k$ are sampled, place the matrices $H_s(\mathbf k)$ along the diagonal of one larger matrix. Its largest eigenvalue is the valence maximum over all sampled $\mathbf k$, so the theorem covers this case too. The wave-vector set must be the same in each snapshot.

For a manifold holding conduction states alone, the conduction minimum is the smallest eigenvalue, equal to $-\lambda(-H)$. Applying \eqref{eq:claim} to $-H_s$ shows that its snapshot mean cannot lie above the minimum of the averaged matrix.

\subsection*{Averaged matrix and averaged positions}

The matrix $\bar H$ is not the matrix of the lattice at its mean positions. For one displacement $u$ with zero mean and smooth matrix elements,
\begin{equation}
H(u)=H(0)+uH'(0)+\tfrac12u^2H''(0)+\cdots .
\end{equation}
Averaging removes the linear term and leaves
\begin{equation}
\bar H=H(0)+\tfrac12\langle u^2\rangle H''(0)+\cdots .
\label{eq:static}
\end{equation}
The second term may move the edge either way. The one-orbital model $H(u)=-au^2$ with $a>0$ has its static edge at zero, but its mean snapshot edge is $-a\langle u^2\rangle$. This agrees with the theorem, because $\bar H$ is also $-a\langle u^2\rangle$ and $\Delta=0$. The theorem therefore gives no order between the mean snapshot edge and the static edge.

\subsection*{Why conduction states must be left out}

If conduction orbitals remain in the matrix, the valence maximum is an interior eigenvalue, and \eqref{eq:var} no longer describes it. Consider one valence orbital at zero, one conduction orbital at $G>0$, and a coupling $+w$ or $-w$ with equal probability. The characteristic equation is $E(E-G)-w^2=0$, and its lower root is
\begin{equation}
E_v=\frac G2-\sqrt{\frac{G^2}{4}+w^2}<0 .
\label{eq:counter}
\end{equation}
Both signs give this same value. The coupling averages to zero, however, so the averaged matrix has its valence level at zero. With $G=6.0$ eV and $w=1.0$ eV, the snapshot mean lies $0.162$ eV below the averaged-matrix edge, and the inequality is violated.

The violation disappears if each snapshot is first reduced to its own valence block. That block is here the number $E_v$ in both snapshots, and the theorem holds with equality. The reduction has to precede the average.

There is also a general statement for each snapshot. Let a full Hermitian matrix $F$ of dimension $M$ contain $H$ as its $n\times n$ valence block, and order its eigenvalues upward as $F_1\le\cdots\le F_M$. The span of eigenvectors $n$ to $M$ has dimension $M-n+1$. The space of valence orbitals has dimension $n$. The two dimensions add to $M+1$, so the spaces share a unit vector $c$. Because $c$ lies in the first space, $c^\dagger Fc\ge F_n$. Because it lies in the second, $c^\dagger Fc\le\lambda(H)$. Hence
\begin{equation}
F_n\le\lambda(H).
\label{eq:interlace}
\end{equation}
With the valence block held fixed, added conduction orbitals cannot raise the $n$th level. The same bound holds for the averaged matrix, so \eqref{eq:interlace} does not say whether conduction orbitals lower or raise the excess. In the example above they lower it. Two valence orbitals at $0$ and $-0.2$ eV, coupled by $\pm0.1$ eV, show the opposite: their excess is $0.041$ eV, and a fixed coupling of $1$ eV between the upper orbital and a conduction orbital at $6$ eV pushes it toward the lower one and raises the excess to $0.082$ eV. Size and sign of the change must be found for the material concerned.

\section{Size of the shift and an oxide example}

The matrices $H_s$ describe valence orbitals alone, $\bar H$ is their mean, $\delta H_s=H_s-\bar H$, and $\lambda$ denotes the largest eigenvalue. The excess $\Delta$ is the mean of $\lambda(H_s)$ minus $\lambda(\bar H)$. It has been shown that $0\le\Delta\le\langle\lambda(\delta H_s)\rangle$, where angle brackets denote the snapshot average. The vector $c_0$ is a top eigenvector of $\bar H$, and $\Delta$ is also the mean of the nonnegative terms $\lambda(H_s)-c_0^\dagger H_sc_0$.

\subsection*{Small fluctuations}

Let $\bar H$ have eigenvectors $|m\rangle$ and eigenvalues $E_m$, with a nondegenerate top level $E_0$. Write $\delta_{mn}=\langle m|\delta H_s|n\rangle$. Scale the top eigenvector of $H_s$ as $|0\rangle+\sum_{m\ne0}a_m|m\rangle$, and call its eigenvalue $E$. Projecting the eigenvalue equation on $|0\rangle$ and on $|m\rangle$ gives
\begin{align}
E&=E_0+\delta_{00}+\sum_{m\ne0}\delta_{0m}a_m,\\
Ea_m&=E_ma_m+\delta_{m0}+\sum_{n\ne0}\delta_{mn}a_n .
\end{align}
To first order the second line gives $a_m=\delta_{m0}/(E_0-E_m)$. Insert this in the first line and average. Since $\langle\delta H_s\rangle=0$, the linear term vanishes, and to leading order
\begin{equation}
\Delta\simeq\sum_{m\ne0}\frac{\langle|\delta_{m0}|^2\rangle}{E_0-E_m}.
\label{eq:second}
\end{equation}
Every denominator is positive because no valence level lies above $E_0$. The shift grows as the square of the fluctuation.

A degenerate top can respond linearly. Let $P$ project on the top space, let $g$ be the distance to the next level, and let $D=\|\delta H_s\|<g/2$. Write $\mu$ for the largest eigenvalue of $P\delta H_sP$ within that space. Trial vectors in the space give $\lambda(H_s)\ge E_0+\mu$. For an upper limit, write any unit vector as $\sqrt{1-t^2}\,a+t\,b$, with unit vectors $a$ inside and $b$ outside the space and $0\le t\le1$. Its energy is at most
\begin{align}
&E_0-gt^2+(1-t^2)a^\dagger\delta H_sa+t^2b^\dagger\delta H_sb+2tD\nonumber\\
&\qquad\le E_0+\mu+2tD-(g-2D)t^2\nonumber\\
&\qquad\le E_0+\mu+\frac{D^2}{g-2D}.
\end{align}
The second line uses $a^\dagger\delta H_sa\le\mu$ and $b^\dagger\delta H_sb-a^\dagger\delta H_sa\le2D$. The third is the maximum over $t$. Thus $\Delta\simeq\langle\mu\rangle$ to first order.

For two degenerate levels with $P\delta H_sP=\begin{pmatrix}x&y\\y&-x\end{pmatrix}$, one finds $\mu=\sqrt{x^2+y^2}$. If $x$ and $y$ are independent Gaussians of standard deviation $\sigma$, then, with $r=\sqrt{x^2+y^2}$,
\begin{equation}
\langle\mu\rangle=\frac1{\sigma^2}\int_0^\infty r^2e^{-r^2/2\sigma^2}\,dr
=\sigma\sqrt{\frac{\pi}{2}}\approx1.253\,\sigma .
\end{equation}
A 40-point product quadrature of the eigenvalue over $x$ and $y$ gives $1.255\,\sigma$. The small difference is quadrature error, and a radial quadrature gives $1.2533\,\sigma$.

For matrices that describe valence states alone, the mean snapshot edge never lies below the edge of the averaged matrix, and for small fluctuations the excess is quadratic when the top level is nondegenerate but can be linear when it is degenerate. What remains is to find the size of this excess in an oxide model and to see what it means for band alignment.
